\section*{Question: Where does the coth impedance of a sensitised TiO$_2$ film come from?}

I have a sensitised TiO$_2$ film of thickness $d=12\,\mu\mathrm{m}$ on a conducting substrate, with electrolyte in its pores. I hold it in the dark at a forward bias of $0.6$ V and add a small ac voltage. Electrons enter from the substrate, diffuse through the film and recombine with the electrolyte, and none leave through the outer face. I want to derive
\begin{equation}
Z=\sqrt{\frac{R_tR_r}{1+i\omega/\omega_k}}\;\coth\sqrt{\frac{R_t}{R_r}\left(1+\frac{i\omega}{\omega_k}\right)}
\label{target}
\end{equation}
from the diffusion equation. What exactly are $R_t$, $R_r$ and $\omega_k$ if the steady electron density varies with depth? What happens when the diffusion length is much longer or much shorter than the film? And what would the numbers look like?

\section*{Answer}

The formula follows from a linear diffusion equation with two boundary conditions. The resistances are defined with the electron density at the substrate contact, and with that definition the steady density does not have to be uniform.

\subsection*{1. Premises and conventions}

Let $x=0$ be the substrate contact, $x=d$ the outer face and $S$ the film area. The porous film is treated as a one-dimensional effective medium, with $n(x,t)$ electrons per unit film volume. The premises are:

\begin{enumerate}
\item The electrolyte screens the electric field in the film, so the electron flux in the $+x$ direction is purely diffusive, $J=-D\,\partial n/\partial x$, with constant $D$.
\item Recombination is of first order: its rate per unit volume is $(n-n_0)/\tau$, with constant $\tau$. Here $n_0$ is the density in equilibrium with the electrolyte.
\item The redox level of the electrolyte is uniform and constant.
\item Electrons at the contact are in equilibrium with the substrate and obey Boltzmann statistics.
\item No electrons cross the outer face.
\item The substrate exchanges no current directly with the electrolyte, and series resistances and the counter electrode are left out. $Z$ is thus the impedance of the film alone.
\end{enumerate}

The voltage $V$ is the height of the substrate Fermi level above the redox level, divided by the elementary charge $q>0$. Forward bias means $V>0$. The current $I$ is counted positive when electrons enter the film, so $I=qSJ(0)$. Oscillating quantities carry the factor $e^{i\omega t}$, which makes a capacitor's impedance $1/(i\omega C)$. Square roots have positive real part.

Premises 4 and 5 give the boundary conditions
\begin{equation}
n(0,t)=n_0\,e^{qV(t)/k_BT},\qquad \left.\frac{\partial n}{\partial x}\right|_{x=d}=0 .
\label{bc}
\end{equation}
Conservation of electrons in a thin slice, with premises 1 and 2, gives
\begin{equation}
\frac{\partial n}{\partial t}=-\frac{\partial J}{\partial x}-\frac{n-n_0}{\tau}
=D\frac{\partial^2 n}{\partial x^2}-\frac{n-n_0}{\tau}.
\label{continuity}
\end{equation}

\subsection*{2. The small-signal problem}

Apply $V(t)=V_0+\mathrm{Re}(v\,e^{i\omega t})$ with $|v|\ll k_BT/q$, and write
\begin{equation}
n(x,t)=\bar n(x)+\mathrm{Re}\left[\tilde n(x)\,e^{i\omega t}\right].
\end{equation}
The steady density $\bar n$ satisfies \eqref{continuity} with zero time derivative. Subtracting that steady equation leaves
\begin{equation}
i\omega\tilde n=D\tilde n''-\frac{\tilde n}{\tau}.
\end{equation}
Define the diffusion length $L_n=\sqrt{D\tau}$. Then
\begin{equation}
\tilde n''=\kappa^2\tilde n,\qquad \kappa^2=\frac{1+i\omega\tau}{L_n^2}.
\label{helm}
\end{equation}
The coefficient $\kappa^2$ does not contain $\bar n(x)$, because \eqref{continuity} is linear with constant coefficients. A steady generation term independent of $n$ would also cancel in the subtraction. In this model, steady illumination at the same $V_0$ therefore leaves the impedance unchanged.

The steady density enters through the contact condition. Let
\begin{equation}
n_c=\bar n(0)=n_0\,e^{qV_0/k_BT}.
\end{equation}
Expanding the exponential in \eqref{bc} to first order in $v$ gives
\begin{equation}
\tilde n(0)=\frac{q\,n_c}{k_BT}\,v,\qquad \tilde n'(d)=0.
\label{smallbc}
\end{equation}

\subsection*{3. Solving for the impedance}

The general solution of \eqref{helm} is a combination of $\cosh\kappa(d-x)$ and $\sinh\kappa(d-x)$. The derivative of the second function does not vanish at $x=d$, so the reflecting boundary removes it. Matching the value at the contact gives
\begin{equation}
\tilde n(x)=\tilde n(0)\,\frac{\cosh\kappa(d-x)}{\cosh\kappa d}.
\end{equation}
The denominator is nonzero: $\cosh$ vanishes at imaginary arguments, whose squares are negative, while $(\kappa d)^2$ has a positive real part.

The ac current entering at the contact is
\begin{equation}
\tilde I=-qSD\,\tilde n'(0)=qSD\,\kappa\tanh(\kappa d)\,\tilde n(0).
\end{equation}
Insert \eqref{smallbc} and divide $v$ by $\tilde I$:
\begin{equation}
Z=\frac{v}{\tilde I}=\frac{k_BT}{q^2n_cSD\,\kappa}\,\coth(\kappa d).
\label{zraw}
\end{equation}
This is already the answer. What remains is to name its parts.

\subsection*{4. The three circuit parameters}

Define
\begin{equation}
R_t=\frac{k_BT\,d}{q^2SDn_c},\qquad
R_r=\frac{k_BT\,\tau}{q^2Sd\,n_c},\qquad
C_\mu=\frac{q^2Sd\,n_c}{k_BT}.
\label{params}
\end{equation}
Each has a direct meaning for a film with the uniform density $n_c$:

\begin{itemize}
\item The Einstein relation gives a mobility $qD/k_BT$ and hence a conductivity $\sigma=q^2Dn_c/k_BT$. The transport resistance is $R_t=d/(\sigma S)$.
\item The recombination current is $qSd(n-n_0)/\tau$. Its derivative with respect to $V$, with $dn/dV=qn/k_BT$, is $1/R_r$.
\item The stored electron charge has magnitude $qSdn$. Its derivative with respect to $V$ is the chemical capacitance $C_\mu$.
\end{itemize}

Multiplying and dividing the definitions gives
\begin{equation}
R_rC_\mu=\tau=\frac{1}{\omega_k},\qquad
\frac{R_t}{R_r}=\frac{d^2}{D\tau}=\left(\frac{d}{L_n}\right)^2,\qquad
R_tC_\mu=\frac{d^2}{D}\equiv\frac{1}{\omega_d}.
\label{relations}
\end{equation}
With the abbreviation
\begin{equation}
z=\kappa d=\sqrt{\frac{R_t}{R_r}\left(1+\frac{i\omega}{\omega_k}\right)},
\end{equation}
equation \eqref{zraw} becomes
\begin{equation}
Z=R_t\,\frac{\coth z}{z}.
\label{compact}
\end{equation}
Substituting $z$ in the denominator turns $R_t/z$ into $\sqrt{R_tR_r/(1+i\omega/\omega_k)}$, which is \eqref{target}.

\subsection*{5. Why it is a transmission line}

Rescale the density modulation to a voltage and call the local ac current $j$:
\begin{equation}
u(x)=\frac{k_BT}{q\,n_c}\,\tilde n(x),\qquad j(x)=-qSD\,\tilde n'(x).
\end{equation}
The definition of $j$ and equation \eqref{helm} then read
\begin{equation}
\frac{du}{dx}=-\frac{R_t}{d}\,j,\qquad
\frac{dj}{dx}=-\frac1d\left(\frac1{R_r}+i\omega C_\mu\right)u .
\label{line}
\end{equation}
These are Kirchhoff's laws for a ladder. A slice $dx$ has the series resistance $R_t\,dx/d$. From it, a resistance $R_r\,d/dx$ and a capacitance $C_\mu\,dx/d$ lead in parallel to the electrolyte rail. The reflecting face is an open end, $j(d)=0$.

This also settles the question about nonuniform density. The actual modulation of the local Fermi level, expressed as a voltage, is $k_BT\tilde n/(q\bar n)=u\,n_c/\bar n(x)$. It differs from $u$ wherever $\bar n(x)\neq n_c$. At the contact the two coincide, and that is where $Z$ is defined. The uniform ladder therefore gives the correct terminal impedance for the stated model even when $\bar n$ varies with depth.

\subsection*{6. Check against the steady current}

At $\omega=0$ the impedance must equal the slope $dV/dI$ of the steady characteristic. The steady solution of \eqref{continuity} is
\begin{equation}
\bar n(x)=n_0+(n_c-n_0)\,\frac{\cosh[(d-x)/L_n]}{\cosh(d/L_n)},
\label{steady}
\end{equation}
so the steady current is
\begin{equation}
I=I_s\left(e^{qV_0/k_BT}-1\right),\qquad
I_s=\frac{qSDn_0}{L_n}\tanh\frac{d}{L_n}.
\label{dc}
\end{equation}
Differentiation gives
\begin{equation}
\frac{dV_0}{dI}=\frac{k_BT}{q(I+I_s)}
=\frac{k_BT\,L_n}{q^2SDn_c}\coth\frac d{L_n}
=\sqrt{R_tR_r}\,\coth\sqrt{\frac{R_t}{R_r}} .
\label{slope}
\end{equation}
The last form is \eqref{target} at $\omega=0$. The agreement involves no linearised diffusion equation, and it confirms that $n_c$ is the density that belongs in \eqref{params}.

\subsection*{7. Limits}

\paragraph{Long diffusion length, $L_n\gg d$.} Hold $\omega/\omega_k$ fixed and let $R_t/R_r=(d/L_n)^2$ tend to zero. Then $z\to0$. The power series of $\cosh$ and $\sinh$ give
\begin{equation}
\frac{\coth z}{z}=\frac1{z^2}\,\frac{1+z^2/2+\dots}{1+z^2/6+\dots}
=\frac1{z^2}+\frac13+O(z^2).
\end{equation}
Multiplying by $R_t$ and using $R_t/z^2=R_r/(1+i\omega/\omega_k)$,
\begin{equation}
Z\simeq\frac{R_t}{3}+\frac{R_r}{1+i\omega/\omega_k}.
\label{long}
\end{equation}
The second term is a resistor $R_r$ in parallel with $C_\mu$. With $y=\omega/\omega_k$, its negative imaginary part is $R_ry/(1+y^2)$, which peaks at $\omega=\omega_k$ with the value $R_r/2$.

The expansion needs small $|z|$, and \eqref{relations} shows what that means:
\begin{equation}
z^2=\left(\frac d{L_n}\right)^2+\frac{i\omega}{\omega_d}.
\end{equation}
So \eqref{long} requires $\omega\ll\omega_d$ as well as $L_n\gg d$. The two conditions leave room for the recombination arc, because $\omega_d/\omega_k=(L_n/d)^2$ is then large.

\paragraph{Short diffusion length, $L_n\ll d$.} For real $y$,
\begin{equation}
\mathrm{Re}\sqrt{1+iy}=\sqrt{\frac{\sqrt{1+y^2}+1}{2}}\ge1,
\end{equation}
so $\mathrm{Re}\,z\ge d/L_n$ at every frequency. Together with $\coth z-1=2/(e^{2z}-1)$ this yields
\begin{equation}
|\coth z-1|\le\frac{2}{e^{2d/L_n}-1}\to0 .
\end{equation}
The hyperbolic factor drops out and the Gerischer impedance remains:
\begin{equation}
Z\simeq\sqrt{\frac{R_tR_r}{1+i\omega/\omega_k}},\qquad
\sqrt{R_tR_r}=\frac{k_BT\,L_n}{q^2SDn_c}.
\label{gerischer}
\end{equation}
The thickness has cancelled: the ac signal decays before it reaches the outer face. Since \eqref{gerischer} contains just the product $R_tR_r$ and $\omega_k$, a spectrum in this limit cannot determine $R_t$ and $R_r$ separately.

\paragraph{High frequency.} If $\omega\gg\omega_k$ and $\omega\gg\omega_d$, then $z\simeq\sqrt{i\omega/\omega_d}$ has a large real part and $\coth z\to1$. Hence
\begin{equation}
Z\simeq\sqrt{\frac{R_t}{i\omega C_\mu}} .
\label{warburg}
\end{equation}
This has phase $-\pi/4$ for any ratio $L_n/d$. It describes diffusion into a layer so thin that neither recombination nor the outer face matters.

\subsection*{8. Numbers for the film}

Take $d=12\,\mu\mathrm{m}$, $V_0=0.6$ V, $T=300$ K and $S=1\ \mathrm{cm}^2$. The other parameters are assumed, so the results describe a model film: $n_0=10000\ \mathrm{mm}^{-3}$, $D=0.01\ \mathrm{mm}^2\,\mathrm{s}^{-1}$ and $\tau=50$ ms.

The contact density $n_c$ corresponds to 120 electrons in a cube of edge 100 nm. The diffusion length is $L_n=22.4\,\mu\mathrm{m}$, longer than the film is thick. By \eqref{steady}, the density at the outer face is 0.871 of that at the contact. From \eqref{params} and \eqref{relations},
\begin{equation}
R_t=16.1\ \Omega,\qquad R_r=56.0\ \Omega,\qquad C_\mu=893\ \mu\mathrm{F},
\end{equation}
\begin{equation}
\frac{\omega_k}{2\pi}=3.18\ \mathrm{Hz},\qquad
\frac{\omega_d}{2\pi}=11.1\ \mathrm{Hz}.
\end{equation}

The table compares the full formula \eqref{compact} with the long-diffusion-length form \eqref{long}. Frequencies $f=\omega/2\pi$ are in Hz and impedances in $\Omega$.

\begin{center}
\begin{tabular}{rrrrr}
\hline
$f$ & $\mathrm{Re}\,Z$, full & $-\mathrm{Im}\,Z$, full & $\mathrm{Re}\,Z$, \eqref{long} & $-\mathrm{Im}\,Z$, \eqref{long}\\
\hline
1 & 56.2 & 16.0 & 56.3 & 16.0\\
10 & 10.4 & 16.5 & 10.5 & 16.2\\
1000 & 1.20 & 1.20 & 5.37 & 0.178\\
\hline
\end{tabular}
\end{center}

In the first two rows the complex impedances agree within 3 percent. In the last row $\omega\gg\omega_d$, and the error of \eqref{long} exceeds $|Z|$ itself. There \eqref{warburg} applies instead and reproduces the full result within 1 percent.

Finally, \eqref{dc} gives a steady current of 0.422 mA. Dividing $k_BT/q$ by this current, since $I_s$ is smaller by the factor $e^{qV_0/k_BT}-1$, gives 61.3 $\Omega$. The impedance formula at $\omega=0$ gives 61.3 $\Omega$, as \eqref{slope} requires.